# Why direct RPA dissociates H2 correctly and fails for H2+

**Question.** The direct random-phase approximation (dRPA) is applied in a minimal basis to H$_2$ and to H$_2^+$, on a reference that keeps spin and inversion symmetry, and the bond is stretched. Why is the dissociation limit right for two electrons and badly wrong for one, and how do the response matrices of atoms with fractional occupations show the reason?

**The mechanism.** In a stretched symmetric bond the transition from the bonding to the antibonding orbital costs almost nothing. This soft transition leaves a finite dRPA correlation energy, minus half its Coulomb self-coupling for each occupied spin, whether or not a second electron exists. In H$_2$ that amount cancels the error of the restricted determinant. In H$_2^+$ the determinant has no error, and the amount is all error. In terms of fragments, stretched H$_2$ is two atoms holding half an electron of each spin, and stretched H$_2^+$ is two atoms holding half an electron of one spin. The soft term removes the dependence of the atomic energy on how the charge is split between spins and leaves a spurious curvature in the total charge. H$_2$ probes the first property and H$_2^+$ the second.

## The model and its reference energies

Hartree atomic units are used. The real atomic orbitals are $a$ and $b$, with overlap $S$, at distance $R$, and $(pq|rs)$ is the Coulomb energy of the densities $pq$ and $rs$. The energy of the atom in the basis is $\varepsilon$, $U=(aa|aa)$ and $V=(aa|bb)$. Inversion symmetry fixes $g=(a+b)/\sqrt{2(1+S)}$ and $u=(a-b)/\sqrt{2(1-S)}$. The reference throughout is diagonalization in the same basis (FCI), which leaves out basis incompleteness, nuclear motion and relativity.

At large $R$ the product $ab$ and $S$ vanish, and the spherical clouds give $V=1/R$ and $h_{aa}=\varepsilon-V$, the shift being the attraction to the far nucleus. Then $g^2=u^2=(a^2+b^2)/2$ and $gu=(a^2-b^2)/2$, so
$$J_{gg}=J_{gu}=J_{uu}=\tfrac14(2U+2V)=\tfrac12(U+V),\qquad K=(gu|gu)=\tfrac14(2U-2V)=\tfrac12(U-V).$$
With the nuclear repulsion $V$, the determinant energies are
$$E_{\rm det}({\rm H}_2^+)=h_{gg}+V=\varepsilon,$$
$$E_{\rm det}({\rm H}_2)=2h_{gg}+J_{gg}+V=2\varepsilon-2V+\tfrac12(U+V)+V=2\varepsilon+K.$$
For one electron $g$ is an eigenvector of $h$ by parity, so the determinant is the FCI state at every $R$. For two electrons parity lets $g^2$ mix with $u^2$ alone, through the element $K$. If $2\delta$ is the difference of the two diagonal energies, $E_{\rm FCI}=E_{\rm det}+\delta-\sqrt{\delta^2+K^2}$. Since $\delta$ vanishes with the overlap, $E_{\rm FCI}\to E_{\rm det}-K=2\varepsilon$. The correlation energy required at dissociation is $-K$ for H$_2$ and zero for H$_2^+$.

## The dRPA energy

The dRPA total energy is $E_{\rm det}+E_c$. The independent-particle response at imaginary frequency is a sum over spin-conserving transitions $p=(i\to a,\sigma)$ with gaps $\Delta_p>0$ and transition densities $\rho_p=\phi_i\phi_a$:
$$\chi_0(\mathbf r,\mathbf r';i\omega)=-\sum_p\frac{2\Delta_p}{\Delta_p^2+\omega^2}\,\rho_p(\mathbf r)\rho_p(\mathbf r').$$
Because $\int_0^\infty 2\Delta\,d\omega/(\Delta^2+\omega^2)=\pi$, the density fluctuation is $-\frac1\pi\int_0^\infty\chi\,d\omega$, and with the factor $\frac12$ of the pair interaction the adiabatic connection reads $E_c=-\frac1{2\pi}\int_0^1d\lambda\int_0^\infty d\omega\,{\rm Tr}[v(\chi_\lambda-\chi_0)]$. dRPA keeps the Hartree kernel alone, $\chi_\lambda=(1-\lambda\chi_0v)^{-1}\chi_0$. Then ${\rm Tr}[v\chi_\lambda]=-\frac{d}{d\lambda}{\rm Tr}\ln(1-\lambda\chi_0v)$, and
$$E_c=\frac1{2\pi}\int_0^\infty d\omega\,{\rm Tr}\left[\ln(1-\chi_0v)+\chi_0v\right].$$
Define $W_{pq}=(\rho_p|\rho_q)$, which couples all spins alike, and $M_{pq}=c_pW_{pq}c_q$ with $c_p^2=2\Delta_p/(\Delta_p^2+\omega^2)$. Cyclic invariance gives ${\rm Tr}(\chi_0v)^k=(-1)^k{\rm tr}M^k$, so the integrand is $\ln\det(1+M)-{\rm tr}M$. With $D={\rm diag}(\Delta_p)$, pulling $(\Delta_p^2+\omega^2)^{-1/2}$ out of each row and column gives
$$\det(1+M)=\frac{\det(\omega^2+D^2+2D^{1/2}WD^{1/2})}{\prod_p(\omega^2+\Delta_p^2)}=\frac{\prod_m(\omega^2+\Omega_m^2)}{\prod_p(\omega^2+\Delta_p^2)},$$
where $\Omega_m^2$ are the eigenvalues of $D^{1/2}(D+2W)D^{1/2}$. The integral $\int_0^\infty\ln[(\omega^2+\Omega^2)/(\omega^2+\Delta^2)]\,d\omega$ has derivative $\pi$ with respect to $\Omega$ and vanishes at $\Omega=\Delta$, so it equals $\pi(\Omega-\Delta)$. The trace integrates to $\pi\,{\rm tr}W$. Hence
$$E_c=\tfrac12\Big[\sum_m\Omega_m-\sum_p\Delta_p-{\rm tr}W\Big].$$

In the minimal basis there is one transition $g\to u$ for each of the $s$ occupied spins, $s=2$ for H$_2$ and $s=1$ for H$_2^+$. All gaps equal $\Delta$, and every element of the $s\times s$ matrix $W$ is $K$, so $W$ has one eigenvalue $sK$ and the rest zero. A zero eigenvalue gives $\Omega=\Delta$, which cancels. What remains holds at any $R$:
$$E_c=\tfrac12\left[\sqrt{\Delta(\Delta+2sK)}-\Delta-sK\right].$$
This form was tested against frequency quadrature at three bond lengths; the values quoted below are in the numerical output or follow from it by arithmetic.

For $\Delta\gg K$, expanding $\sqrt{1+x}$ to second order in $x=2sK/\Delta$ gives $E_c\approx-\Delta x^2/16=-s^2K^2/(4\Delta)$. For H$_2$ this is $-K^2/\Delta$, twice the second-order energy $-K^2/(2\Delta)$ of the one allowed double excitation $g^2\to u^2$ with the same orbital gap. For H$_2^+$ it is $-K^2/(4\Delta)$ where zero is required. For $\Delta\ll K$,
$$E_c=-\tfrac12sK+\sqrt{\tfrac12sK\Delta}+O(\Delta).$$
The logarithm dies as $\sqrt\Delta$. The trace term survives, since $2\Delta/(\Delta^2+\omega^2)$ narrows at fixed area $\pi$.

## The gap has to close

For a one-electron operator $F$ symmetric under $a\leftrightarrow b$, $F_{gg}=(F_{aa}+F_{ab})/(1+S)$ and $F_{uu}=(F_{aa}-F_{ab})/(1-S)$, so
$$\Delta=\frac{2(SF_{aa}-F_{ab})}{1-S^2}.$$
With local exchange, $F=h$ for H$_2^+$, and $F=h+J_g$ for H$_2$, because exchange acting on the single occupied orbital cancels half of the Hartree potential $2J_g$. Kinetic and local-potential elements between $a$ and $b$ vanish with the overlap, and so does $\Delta$. In Hartree–Fock, $F$ contains the nonlocal term $-K_g$, whose off-diagonal element $-(ag|gb)$ tends to $-\frac12(aa|bb)=-V/2$, so $\Delta\to V=1/R$ for both molecules. Either gap closes, so both references reach the limits $2\varepsilon$ for H$_2$ and $\varepsilon-U/4$ for H$_2^+$. With local exchange, where $\sqrt{K\Delta}$ becomes negligible beside $1/R$,
$$E({\rm H}_2)\to2\varepsilon+K-K=2\varepsilon,\qquad E({\rm H}_2^+)\to\varepsilon-\tfrac12K=\varepsilon-\frac U4+\frac1{4R}.$$
With the Hartree–Fock gap the approach is slower and the term $+1/(4R)$ does not describe it: the formulas below give $E({\rm H}_2^+)=\varepsilon-\frac U4+\frac12\sqrt{U/R}-\frac1{4R}$ at negligible overlap. A reference whose gap stayed finite would miss the H$_2$ limit: $E_c+K=\frac12[\sqrt{\Delta(\Delta+4K)}-\Delta]$ is positive for $\Delta>0$.

What is right for H$_2$ is the limit. The error relative to FCI is $(E_c+K)+(\sqrt{\delta^2+K^2}-K-\delta)$. With local exchange the second bracket is about $-\delta$, and $\delta$ vanishes as $\Delta$ does, since $\delta-\Delta=\frac12(J_{gg}+J_{uu}-2J_{gu})$ is quadratic in the small density $g^2-u^2$, while the first is $\sqrt{K\Delta}$, which therefore dominates and is positive. With the Hartree–Fock gap and negligible overlap, $\Delta+4K=2U-V$ and $\Delta+2K=U$, so the errors relative to FCI are
$$\tfrac12\left[\sqrt{V(2U-V)}-V\right]\approx\sqrt{U/2R}\quad({\rm H}_2),\qquad -\tfrac14(U-V)+\tfrac12\left[\sqrt{VU}-V\right]\quad({\rm H}_2^+).$$

## Where fractional occupations come from

At negligible overlap $h_{aa}=h_{bb}$ and $h_{ab}=0$, so the occupied orbital of spin $\sigma$ may be any rotation $\sqrt{n_\sigma}\,a+\sqrt{1-n_\sigma}\,b$, with virtual partner $\sqrt{1-n_\sigma}\,a-\sqrt{n_\sigma}\,b$ and a gap $\eta\to0^+$. For $n_\sigma=\frac12$ the closing of the gap was derived above. For other $n_\sigma$ it is an assumption, valid when orbitals and eigenvalues come from an operator degenerate on the two atoms, such as the bare $h$. It fails for a spin-dependent self-consistent operator in H$_2$: $h+J_\beta$, acting on spin $\alpha$, has site energies differing by $(2n_\beta-1)(U-V)$. The results below for $n_\sigma\neq\frac12$, and their numerical test, impose the vanishing gap. Dropping $ab$, the transition density is
$$\rho_\sigma=\sqrt{w_\sigma}\,(a^2-b^2),\qquad w_\sigma=n_\sigma(1-n_\sigma).$$
Seen from atom A, the orbital $a$ is occupied with weight $n_\sigma$, empty with weight $1-n_\sigma$, and has a transition into itself that stands for charge moving to the partner.

With $D=\eta$ every $\Omega^2=\eta(\eta+2\,{\rm eig}\,W)$ vanishes, so $E_c\to-\frac12{\rm tr}W=-\frac12\sum_\sigma w_\sigma(2U-2V)$. The determinant has spin density matrices $\gamma_{aa}=n_\sigma$, $\gamma_{bb}=1-n_\sigma$, $\gamma_{ab}=\sqrt{w_\sigma}$, and populations $N_A$, $N_B$. Its terms are:

- one-body and nuclear, $(\varepsilon-V)(N_A+N_B)+V$;
- Hartree, $\frac12U(N_A^2+N_B^2)+VN_AN_B$;
- exchange, $-\frac12\sum_\sigma\sum\gamma_{pr}\gamma_{qs}(pq|rs)=-\frac12\sum_\sigma[Un_\sigma^2+U(1-n_\sigma)^2+2Vw_\sigma]$.

The intersite exchange $-Vw_\sigma$ cancels the term $+Vw_\sigma$ in $E_c$. The other $V$ terms collect into $V(1-N_A)(1-N_B)$, the Coulomb energy of the fragment charges. The on-site part of $E_c$, $-Uw_\sigma$, divides into $-\frac12Uw_\sigma$ per atom, since $w_\sigma$ is the same for occupation $n_\sigma$ on A and $1-n_\sigma$ on B. The energy is thus a sum of two atomic energies and the charge interaction, and each atomic energy is what dRPA gives for an isolated atom with spin occupations $f_\alpha,f_\beta$ and the matrix
$$W_{ia\sigma,jb\tau}=\sqrt{n_{i\sigma}(1-n_{a\sigma})\,n_{j\tau}(1-n_{b\tau})}\;(ia|jb),$$
where $i=a$ is included at gap $\eta$. The limit $\eta\to0$ must follow the frequency integral: at $\eta=0$ the factor $2\eta/(\eta^2+\omega^2)$ is zero for $\omega>0$ and the trace would be lost. The molecule has one soft transition per spin and the two atoms together have two, so the spectra differ at finite $\eta$. What carries over in the limit is the on-site part of the trace, $2Uw_\sigma$ per spin; the molecular trace also holds $-2Vw_\sigma$, whose contribution $+Vw_\sigma$ to $E_c$ is the term cancelled by intersite exchange.

## The two response matrices and the flat plane

For the one-orbital atom $W_{\sigma\tau}=U\sqrt{w_\sigma w_\tau}$ with $w_\sigma=f_\sigma(1-f_\sigma)$. The fragments of H$_2$ and of H$_2^+$ have
$$W^{[\frac12,\frac12]}=\frac U4\begin{pmatrix}1&1\\1&1\end{pmatrix},\qquad W^{[\frac12,0]}=\frac U4,$$
and $E_c\to-U/4$ and $-U/8$. The determinant energy of the atom is $N\varepsilon+\frac12UN^2-\frac12U\sum f_\sigma^2$ with $N=f_\alpha+f_\beta$. For $[\frac12,\frac12]$ it is $\varepsilon+U/2-U/4$, too high by $U/4$, which $E_c$ removes. For $[\frac12,0]$ it is $\varepsilon/2+U/8-U/8$, which needs no correction, and $E_c$ lowers it by $U/8$. In general $-\frac12U\sum f_\sigma^2-\frac12U\sum f_\sigma(1-f_\sigma)=-\frac12UN$, so
$$E(f_\alpha,f_\beta)=N\varepsilon+\tfrac12UN(N-1),\qquad E_{\rm mol}=E(N_A)+E(N_B)+\frac{(1-N_A)(1-N_B)}R .$$

The standard for $E(f_\alpha,f_\beta)$ is the lowest ensemble energy over the empty, $\alpha$, $\beta$ and doubly occupied states, of energies $0,\varepsilon,\varepsilon,2\varepsilon+U$. If $p_2$ is the probability of double occupation, the constraints give $p_\alpha=f_\alpha-p_2$, $p_\beta=f_\beta-p_2$, $p_0=1-N+p_2$, and the energy is $N\varepsilon+Up_2$. As $U>0$, $p_2$ takes the least value that keeps $p_0$ and $p_2$ non-negative; this value does not exceed either $f_\sigma$, because $f_\sigma\le1$. The result is the flat plane,
$$E_{\rm plane}=N\varepsilon+U\max(0,N-1).$$
It is constant in the spin split at fixed $N$ and linear in $N$ between integers. The dRPA law satisfies the first condition at every $N$. It violates the second, with deviation $-\frac12UN(1-N)$ for $N\le1$ and $\frac12UN(N-1)-U(N-1)=-\frac12U(N-1)(2-N)$ for $N\ge1$, zero at $N=0,1,2$ and negative between. The curvature $U$ of the Hartree term is left bare, because exchange plus correlation has become linear. The slope of this law at $N=1$ is $\varepsilon+U/2$ on both sides, where the plane has $\varepsilon$ and $\varepsilon+U$: the derivative discontinuity is missing. This takes $\eta\to0$ before the occupations approach an integer. At fixed $\eta$ and $Uw_\sigma\ll\eta$ the soft term near $[1,0]$ is $-(Uw_\sigma)^2/(4\eta)$, which has no linear part, and the slopes there are those of the determinant, $\varepsilon$ and $\varepsilon+U$.

For two electrons, $N_A=1-x$ and $N_B=1+x$ give $\frac12U[-x(1-x)+x(1+x)]=Ux^2$, so $E_{\rm mol}=2\varepsilon+(U-V)x^2$. Every neutral split of the spins has energy $2\varepsilon$, and charge transfer costs energy. For one electron, $E_{\rm mol}=\varepsilon-(U-V)\,n(1-n)$, which is right at $n=0$ and $1$ and lowest at the symmetric $n=\frac12$. There the term $1/(4R)$ is the repulsion of two half charges, absent from the reference energy $\varepsilon$.

## One term behind both results

The same energy is $E_c=\frac12{\rm tr}(BT)$ with ring coupled-cluster amplitudes obeying $B+AT+TA+TBT=0$, $A=D+W$, $B=W$. For this model the claim is checked directly. Take all elements of $T$ equal to $t/s$. On the symmetric vector the equation is $sK+2(\Delta+sK)t+sKt^2=0$, and since $(\Delta+sK)^2-(sK)^2=\Omega^2$, the root that vanishes with $K$ is $t=[\Omega-\Delta-sK]/(sK)$. Then $\frac12sKt$ is the closed form above, and $t\to-1$ as $\Delta\to0$.

A diagonal element $T_{\sigma\sigma}$ excites the same electron twice from $g$ to $u$, which the Pauli principle forbids. For H$_2^+$ it is the whole amplitude. For H$_2$ all four elements tend to $-\frac12$, whereas the FCI ratio of the $u^2$ and $g^2$ coefficients, an opposite-spin amplitude, tends to $-1$. dRPA reaches $-K$ with half the physical amplitude and takes the other half of the energy from the forbidden one. Second-order screened exchange (SOSEX) keeps $T$ and antisymmetrizes the integral in the energy, so the same-spin element becomes $(gu|gu)-(gu|gu)=0$. The H$_2^+$ correlation energy is then zero, and the H$_2$ value is $\frac12\cdot2K\cdot t/2=\frac12Kt$, half of $E_c$ at every $R$, with a dissociation error $K/2\to U/4$ relative to FCI.

## Numbers in STO-3G

The atom has $\varepsilon=-0.466582\,E_h$ and $U=0.774606\,E_h$. At $R=6$ bohr, $K=0.304020$ and the local-exchange gaps are $0.016044$ (H$_2$) and $0.012872$ (H$_2^+$), all in $E_h$. For H$_2$, $\Omega=\sqrt{0.016044\times1.232124}=0.14060$ and $E_c=\frac12(0.14060-0.016044-0.608040)=-0.24174$. For H$_2^+$, $\Omega=\sqrt{0.012872\times0.620912}=0.08940$ and $E_c=\frac12(0.08940-0.012872-0.304020)=-0.11375$.

| $R$/bohr | H$_2$: dRPA − FCI | H$_2^+$: error | H$_2^+$: dRPA |
|---|---|---|---|
| 1.4 | −0.0093 | −0.0086 | −0.5472 |
| 2.0 | −0.0093 | −0.0152 | −0.5979 |
| 4.0 | +0.0374 | −0.0596 | −0.5664 |
| 6.0 | +0.0466 | −0.1137 | −0.5867 |
| 10.0 | +0.0059 | −0.1648 | −0.6314 |
| 14.0 | +0.00015 | −0.1757 | −0.6423 |

Energies are in $E_h$, with local-exchange gaps. The H$_2$ error changes sign between 2 and 4 bohr. The negative sign at short bonds matches the factor of two of the large-gap expansion, but that expansion compares equal denominators and $K/\Delta$ is not very small there, so this reading is a conjecture. At 6 bohr the dRPA energy is $0.046345\,E_h$ above $2\varepsilon$ while FCI is slightly below it: the curve has a bump. At 14 bohr the error $1.5236\times10^{-4}$ compares with $\sqrt{0.351589\times6.6112\times10^{-8}}=1.5246\times10^{-4}$. For H$_2^+$, $E_c+K/2=1.0173\times10^{-4}$ compares with $\sqrt{K\Delta/2}=1.0176\times10^{-4}$. Both leading terms were tested to one percent.

At 40 bohr $K=\frac12(0.774606-0.025)=0.374803$, the H$_2$ determinant lies at $-0.933164+0.374803=-0.558361$, and dRPA and FCI both give $-0.933164\,E_h$. For H$_2^+$ the error is $-0.193651+0.006250=-0.187401\,E_h$, or $-5.10$ eV, on its way to $-U/4=-5.27$ eV. The total, $-0.653983\,E_h$, is below the dRPA value at 2 bohr, and the tabulated points fall from 1.4 to 2 bohr, rise from 2 to 4 bohr and then fall again: a bonded region, a barrier, and a spuriously low dissociated state. With the Hartree–Fock gap at 400 bohr, $\frac12[\sqrt{0.0025\times1.546712}-0.0025]=0.029842\,E_h$ is still the H$_2$ error, against the leading term $0.031117$; at 100 bohr it is $0.057032$. The H$_2^+$ errors there are $-0.172274$ and $-0.152146$.

The fractional atoms were computed by quadrature at small $\eta$, with the plane from a linear program. For $[\frac12,\frac12]$, $-0.27293-0.19365=-0.46658$, and for $[0.8,0.2]$, $-0.34264-0.12394=-0.46658$, both equal to $\varepsilon$. The atoms $[\frac12,0]$ and $[\frac14,\frac14]$ have different determinant energies, $-0.23329$ and $-0.18488$, but the same dRPA energy $-0.33012$, which is $0.09683=U/8$ below the plane. For $[0.7,0.6]$ the deviation is $-\frac12(0.774606)(0.3)(0.7)=-0.08133$. The law gives the slope $\varepsilon+U/2=-0.079279$ at $N=1$, midway between $-0.466582$ and $0.308024$. The fragment law was tested on molecules with rotated orbitals at 40 bohr: one electron with $n=0.3$ gives $-0.466582-0.21(0.774606-0.025)=-0.62400$, and $n_\alpha=0.3$, $n_\beta=0.6$, for which $x=0.1$, gives $-0.933164+0.01(0.749606)=-0.92567$. At 10 bohr $T=-0.97723$ for H$_2^+$ and $-0.49106$ for H$_2$. The SOSEX value $-0.165634$ is half of $-0.331269$ and leaves an error of $0.171559\,E_h$ relative to FCI.

## Beyond the minimal basis

Let the atom have virtual orbitals $a'$, with orbitals and eigenvalues common to both spins and independent of the occupations. The transitions $a\to a'$ have weight $f_\sigma$ and finite gaps. In the symmetric molecule this weight is $\frac12$: the degenerate densities $(aa'\pm bb')/2$ rotate into $aa'/\sqrt2$ and $bb'/\sqrt2$. In $D^{1/2}(D+2W)D^{1/2}$ every soft row and column carries $\sqrt\eta$, so the soft transitions decouple in the limit and contribute their trace as before. The finite block is $\sqrt{f_\sigma f_\tau}\,(aa'|aa'')$. Since $D$ is spin independent, a rotation of spin space onto the vector $(\sqrt{f_\alpha},\sqrt{f_\beta})$ leaves one coupled block $N(aa'|aa'')$ and one uncoupled block with $\Omega=\Delta$. Therefore
$$E=N\varepsilon+\tfrac12UN(N-1)+E_{\rm rest}(N),$$
and constancy in the spin split survives. The H$_2$ limit is now twice the dRPA atom, which contains the one-electron self-correlation $E_{\rm rest}(1)$.

In cc-pVDZ with bare-nucleus orbitals, $\varepsilon=-0.499278$, $U=0.625263$ and $E_{\rm rest}(1)=-0.013430\,E_h$. The atoms $[1,0]$ and $[\frac12,\frac12]$ both give $-0.51271$, and H$_2$ at 60 bohr gives $-1.02542$, twice that value and about $0.027\,E_h$ below $2\varepsilon$. With these fixed orbitals the limit is consistent with the method's own atoms but is not the diagonalization limit. A self-consistent restricted reference such as $h+J_g$ changes the atomic orbitals and eigenvalues, and its limit need not be twice the atom. H$_2^+$ gives $-0.65853$, equal to $2E(\frac12,0)+1/(4R)$. Its error relative to diagonalization is $-0.15925\,E_h$, or $-4.33$ eV, of which the soft term supplies $-0.15215$. The remainder is $2E_{\rm rest}(\frac12)$, with $E_{\rm rest}(\frac12)=-0.33135+0.24964+0.07816=-0.00355$. The argument does not cover references whose orbitals or eigenvalues change with the spin split; in the minimal basis symmetry fixes the orbitals of the symmetric molecules, $n_\sigma=\frac12$, and the issue does not arise for the two dissociation limits, but the results for other splits assume the degenerate reference stated above.

## Computed values

```
STO-3G atom: eps = -0.466582 Eh, 2eps = -0.933164 Eh, U = 0.774606 Eh
Curves, local-exchange gap, all energies in Eh
R=1.4 bohr: K=0.181258 gapH2=7.6616e-01 gapH2+=7.7719e-01
  H2 : HF=-1.116714 FCI=-1.137276 Ec=-0.029901 dRPA=-1.146615
  H2+: ref=-0.538511 Ec=-0.008648 dRPA=-0.547159
R=2.0 bohr: K=0.200522 gapH2=4.7473e-01 gapH2+=4.7775e-01
  H2 : HF=-1.049171 FCI=-1.088496 Ec=-0.048611 dRPA=-1.097782
  H2+: ref=-0.582695 Ec=-0.015159 dRPA=-0.597855
R=4.0 bohr: K=0.265128 gapH2=9.8879e-02 gapH2+=8.9409e-02
  H2 : HF=-0.761082 FCI=-0.943778 Ec=-0.145276 dRPA=-0.906358
  H2+: ref=-0.506849 Ec=-0.059579 dRPA=-0.566428
R=6.0 bohr: K=0.304020 gapH2=1.6044e-02 gapH2+=1.2872e-02
  H2 : HF=-0.645077 FCI=-0.933402 Ec=-0.241742 dRPA=-0.886819
  H2+: ref=-0.472937 Ec=-0.113745 dRPA=-0.586683
R=10.0 bohr: K=0.337303 gapH2=1.0991e-04 gapH2+=8.9498e-05
  H2 : HF=-0.595971 FCI=-0.933164 Ec=-0.331269 dRPA=-0.927240
  H2+: ref=-0.466627 Ec=-0.164811 dRPA=-0.631437
R=14.0 bohr: K=0.351589 gapH2=6.6112e-08 gapH2+=5.8903e-08
  H2 : HF=-0.581575 FCI=-0.933164 Ec=-0.351436 dRPA=-0.933011
  H2+: ref=-0.466582 Ec=-0.175693 dRPA=-0.642274
H2 dRPA - 2eps at R=6 bohr: 0.046345 Eh
R=14 bohr: H2 dRPA-FCI=1.5236e-04 Eh, sqrt(K gap)=1.5246e-04 Eh
R=14 bohr: H2+ Ec+K/2=1.0173e-04 Eh, sqrt(K gap/2)=1.0176e-04 Eh
R=40 bohr: K=0.374803 Eh, H2 HF=-0.558361 FCI=-0.933164 dRPA=-0.933164 Eh
R=40 bohr: H2+ dRPA=-0.653983 Eh, error=-0.187401 Eh = -5.099 eV
1/(4R) at 40 bohr = 0.006250 Eh; -U/4 = -0.193651 Eh = -5.270 eV
HF gap, R=100.0 bohr: H2 error=0.057032, sqrt(U/2R)=0.062234, H2+ error=-0.152146 Eh
HF gap, R=400.0 bohr: H2 error=0.029842, sqrt(U/2R)=0.031117, H2+ error=-0.172274 Eh
Fractional atom (fa,fb): EXX, Ec, dRPA, plane, deviation in Eh
  (1,0): -0.46658 0.00000 -0.46658 -0.46658 0.00000
  (0.5,0.5): -0.27293 -0.19365 -0.46658 -0.46658 0.00000
  (0.8,0.2): -0.34264 -0.12394 -0.46658 -0.46658 0.00000
  (0.5,0): -0.23329 -0.09683 -0.33012 -0.23329 -0.09683
  (0.25,0.25): -0.18488 -0.14524 -0.33012 -0.23329 -0.09683
  (1,0.5): -0.31257 -0.09683 -0.40940 -0.31257 -0.09683
  (0.7,0.6): -0.28122 -0.17429 -0.45551 -0.37417 -0.08133
  (1,1): -0.15856 0.00000 -0.15856 -0.15856 0.00000
slopes at N=1: dRPA -0.079279, plane left -0.466582, right 0.308024 Eh
rotated n_A=(0.3,), R=40 bohr: molecule -0.62400, fragments -0.62400 Eh
rotated n_A=(0.2, 0.8), R=40 bohr: molecule -0.93316, fragments -0.93316 Eh
rotated n_A=(0.3, 0.6), R=40 bohr: molecule -0.92567, fragments -0.92567 Eh
R=4.0 bohr H2+: T_aa=-0.44943, SOSEX Ec=0.000000 Eh
R=4.0 bohr H2: T_aa=-0.27397 T_ab=-0.27397, SOSEX Ec=-0.072638, error=0.110058 Eh
R=10.0 bohr H2+: T_aa=-0.97723, SOSEX Ec=0.000000 Eh
R=10.0 bohr H2: T_aa=-0.49106 T_ab=-0.49106, SOSEX Ec=-0.165634, error=0.171559 Eh
cc-pVDZ atom: eps=-0.499278, U=0.625263, self-correlation=-0.013430 Eh
cc-pVDZ dRPA: E(1,0)=-0.51271, E(.5,.5)=-0.51271, E(.5,0)=-0.33135 Eh
cc-pVDZ R=60 bohr: H2=-1.02542, 2E(1,0)=-1.02542 Eh
cc-pVDZ R=60 bohr: H2+=-0.65853, 2E(.5,0)+1/(4R)=-0.65853 Eh
cc-pVDZ H2+ error=-0.15925 Eh = -4.333 eV; -U/4+1/(4R)=-0.15215 Eh
```
